Thickness variance from fixed growth maps and from cycle-to-cycle noise

**1. The question of extrapolation**

Suppose the thickness variance over a wafer has been measured after 10 deposition cycles and is needed for 400. If the variance grows as the cycle number N, the factor is 40; if it grows as N², the factor is 1600. In the example of Section 6 both rules fail: the linear one gives a variance about 5 times too small, the quadratic one a variance about 8 times too large. The right extrapolation requires the part of the growth error that repeats in every cycle to be separated from the part that is drawn afresh.

**2. Model and meaning of the variance**

Let h_i be the thickness at site i of a wafer with M sites after N cycles. In cycle n the site gains g_i + e_{i,n}, where g_i is the same in every cycle and e_{i,n} is noise. With g the mean of g_i over the sites, define the fixed map s_i by

g_i = g + s_i,  Σ_i s_i = 0.  (1)

Angle brackets denote the average over the noise, with the map held fixed. The noise is assumed to obey

⟨e_{i,n}⟩ = 0,  ⟨e_{i,m} e_{j,n}⟩ = δ_mn C_ij,  (2)

with a finite covariance C_ij that is the same for all cycles. Different sites may be correlated within a cycle; different cycles are uncorrelated. Independence of the cycles implies this last property but is more than is needed.

The variance in question is the sample variance over the sites of one wafer,

S_h² = [1/(M−1)] Σ_i (h_i − h̄)²,  (3)

where a bar denotes the mean over sites. S_s² is defined in the same way from s_i. This choice matters. If one site is followed from run to run instead, its map value is a constant offset, which adds nothing to the variance.

**3. Derivation**

Summing the growth over the cycles gives

h_i = N g + N s_i + E_i,  E_i = Σ_n e_{i,n}.  (4)

The map contribution is N times a fixed number, because the same error is added with the same sign in every cycle. Since s̄ = 0, subtracting the site mean leaves

h_i − h̄ = N s_i + (E_i − Ē).  (5)

Squaring (5), summing over i and dividing by M−1 gives

S_h² = N² S_s² + 2N S_sE + S_E²,  (6)

S_sE = [1/(M−1)] Σ_i s_i (E_i − Ē) = [1/(M−1)] Σ_i s_i E_i.

The term with Ē dropped out because Σ_i s_i = 0. The average of S_sE vanishes, since ⟨E_i⟩ = 0 and s_i is fixed.

For the last term of (6), the noise covariance is needed. From (2),

⟨E_i E_j⟩ = Σ_m Σ_n δ_mn C_ij = N C_ij.  (7)

Of the N² pairs of cycles, the N pairs with m = n survive. This is the origin of the linear law. Next,

Σ_i (E_i − Ē)² = Σ_i E_i² − M Ē² = Σ_i E_i² − (1/M) Σ_i Σ_j E_i E_j.

Averaging with (7), and splitting the double sum into i = j and i ≠ j, gives

⟨Σ_i (E_i − Ē)²⟩ = N [ (1 − 1/M) Σ_i C_ii − (1/M) Σ_{i≠j} C_ij ].

Division by M−1 yields ⟨S_E²⟩ = N σ², with

σ² = (1/M) Σ_i C_ii − [1/(M(M−1))] Σ_{i≠j} C_ij.  (8)

Thus σ² is the mean diagonal element of C minus its mean off-diagonal element. The average of (6) is

V(N) ≡ ⟨S_h²⟩ = N² S_s² + N σ².  (9)

With no noise the variance is quadratic in N; with a uniform map it is linear.

Equation (8) also shows what happens to noise shared by the whole wafer, such as a fluctuation of the precursor dose that changes the growth equally everywhere. It adds the same constant c² to every C_ij and cancels in σ². It does not cancel in the run-to-run variance at one site, which by (7) is N C_ii.

A case with 49 sites spread over a 300 mm wafer, at the radii of Section 6 and with each site turned by 137.5° from the one before, shows the difference. Take C_ij = c² + l² exp(−d_ij/L), where d_ij is the distance between sites, c = 0.002 nm, l = 0.001 nm and L = 50 mm. Equation (8) gives σ² = 8.80×10⁻⁷ nm², slightly below l² because neighbouring sites partly fluctuate together. With the map of Section 6, S_s² = 3.401×10⁻⁷ nm², and N = 10,

V = 100 × 3.401×10⁻⁷ + 10 × 8.80×10⁻⁷ = 4.28×10⁻⁵ nm².

A simulation of 20000 wafers gives the same value to three digits. The run-to-run variance at one site should be 10 × (c² + l²) = 5.00×10⁻⁵ nm², and the simulation gives 5.02×10⁻⁵ nm².

**4. Persistence is what makes the law quadratic**

The map and the noise may have equal spreads in a single cycle and still accumulate differently. To isolate the reason, keep the set of map values but assign them to the sites by a new random permutation in each cycle. Call the value received by site i in one cycle t_i. Every site is equally likely to receive every value, so ⟨t_i⟩ = 0 and

⟨t_i²⟩ = (1/M) Σ_k s_k² = [(M−1)/M] S_s².

For two different sites,

⟨t_i t_j⟩ = [1/(M(M−1))] Σ_{k≠l} s_k s_l = −[1/(M(M−1))] Σ_k s_k² = −S_s²/M.

The middle step uses 0 = (Σ_k s_k)² = Σ_k s_k² + Σ_{k≠l} s_k s_l. The diagonal minus the off-diagonal element is therefore S_s². The shuffled map has become noise of the type (2), and if the remaining noise has zero mean for any assignment of the values, the two variances add:

V_shuffled(N) = N (S_s² + σ²).  (10)

At N = 1 this equals (9). The two laws separate afterwards solely because in one case the map persists.

Persistence can also be partial. Let the noise in cycles m and n have covariance C_ij ρ^|m−n| with |ρ| < 1. The factor N in (7) is then replaced by

F(N) = Σ_m Σ_n ρ^|m−n| = N + 2 Σ_{k=1}^{N−1} (N−k) ρ^k,

because the lag k occurs N−k times on each side of the diagonal. Writing the weight N−k as a sum of ones over j = k, …, N−1 and exchanging the order of summation,

Σ_{k=1}^{N−1} (N−k) ρ^k = Σ_{j=1}^{N−1} Σ_{k=1}^{j} ρ^k = [ρ/(1−ρ)] Σ_{j=1}^{N−1} (1 − ρ^j)
= [ρ/(1−ρ)] [ N − 1 − (ρ − ρ^N)/(1−ρ) ]
= [ρ/(1−ρ)] [ N − (1 − ρ^N)/(1−ρ) ].

Hence

F(N) = N (1+ρ)/(1−ρ) − 2ρ (1 − ρ^N)/(1−ρ)².  (11)

For N much larger than 1/(1−|ρ|) the first term dominates and the law is linear, with a changed coefficient. For ρ → 1 at fixed N, each of the N² terms in the double sum tends to 1 and F → N²: the noise has become a map that is fixed over the cycles of one wafer. Unlike s_i it differs from wafer to wafer, so it also appears, as N² C_ii, in the run-to-run variance at one site. With ρ = 0.98, a memory of about 50 cycles, the exponent of F between N = 5 and 10 is 1.95, and between 5000 and 10000 it is 1.01. If the noise is equally strong in all cycles, a quadratic law seen over N cycles therefore shows persistence over that span, not permanence. Without that condition it does not even show persistence: independent noise whose variance rises in proportion to the cycle number also accumulates nearly as N².

**5. Crossover, and the scatter of a single wafer**

The two terms of (9) are equal at

N* = σ²/S_s².  (12)

In terms of N*, V = N σ² (1 + N/N*), so the local exponent is

d ln V / d ln N = 1 + (N/N*)/(1 + N/N*) = (1 + 2N/N*)/(1 + N/N*).  (13)

It rises from 1 through 3/2 at N* towards 2. The nonuniformity relative to the mean thickness is

√V/(N g) = (S_s/g) √(1 + N*/N).  (14)

For N ≪ N* it falls as σ/(g√N). For N ≫ N* it approaches the floor S_s/g, which further cycles do not lower.

Equation (9) is an average over many wafers. The cross term in (6) vanishes on average but not on each wafer. To find the scatter, take Gaussian noise with C_ij = σ² δ_ij. The deviations (5) lie in the (M−1)-dimensional space orthogonal to the uniform vector. In an orthonormal basis of that space let the map have components a_k and the noise components b_k. Then

(M−1) S_h² = Σ_k (N a_k + b_k)²,  Σ_k a_k² = (M−1) S_s²,

and the b_k are independent Gaussians of variance Nσ². In (N a_k + b_k)² the fluctuating parts are 2N a_k b_k, with variance 4N² a_k² Nσ², and b_k², with variance 2N²σ⁴. They are uncorrelated because ⟨b_k³⟩ = 0. Summing over k and dividing by (M−1)² gives

Var(S_h²) = (4N³ S_s² σ² + 2N² σ⁴)/(M−1).  (15)

When the map dominates, the standard deviation of S_h² grows as N^(3/2), more slowly than its mean, so the relative scatter shrinks.

**6. Worked example: counting noise on a small footprint**

The parameters are rough values in the regime of alumina grown from trimethylaluminium and water: g = 0.1 nm per cycle and a film density of 3.0 g/cm³. With 101.96 g/mol for Al₂O₃ and two Al atoms per formula unit, the volume per Al unit is v = 0.02822 nm³.

The map is radial, s = A(1 − 2r²/R²), with A = 0.001 nm, so growth is 1 % above the mean at the centre and 1 % below it at the edge. The M = 49 sites represent equal areas, r_i²/R² = (i − ½)/M, so that s_i = A(M + 1 − 2i)/M. Since Σ_i (M + 1 − 2i)² = M(M² − 1)/3,

S_s² = A² (M+1)/(3M) = 10⁻⁶ × 50/147 = 3.401×10⁻⁷ nm²,  S_s = 0.000583 nm.

Each site is a footprint of area a = 100 nm², the size of a very small device. If Al units arrive independently, their number K in one cycle is Poisson distributed, with variance equal to its mean, ⟨K⟩ = g a/v = 354. The thickness gained is K v/a, so its variance is ⟨K⟩ v²/a², or

σ² = g v/a = 0.1 × 0.02822/100 = 2.822×10⁻⁵ nm²,  σ = 0.0053 nm.  (16)

The sites count independently, so there is no off-diagonal part. The slightly different rates g_i average to g because the map sums to zero. The crossover is

N* = 2.822×10⁻⁵/3.401×10⁻⁷ = 83 cycles,

or a film of 8.3 nm (83 Å). In a single cycle the noise spread is nine times the map spread, yet the map overtakes it within a hundred cycles.

The deposition was simulated on 800 wafers by drawing a Poisson-distributed number of units for each site in each cycle, once with the map fixed and once with it shuffled in every cycle. The mean variances in 10⁻³ nm² are:

N    eq. (9)   fixed   shuffled
10   0.316    0.315   0.285
100   6.22    6.18    2.83
400   65.7    65.2    11.4

The fixed-map means agree with (9) within about two standard errors. At 400 cycles the persistent map has made the variance 5.7 times that of the shuffled one, with the same map values in each cycle. Between 200 and 400 cycles the exponent is 1.77 for the fixed map and 1.00 for the shuffled one.

At N = 100 the map contributes 3.40×10⁻³ nm² and the noise 2.82×10⁻³ nm². The standard deviation is 0.079 nm (0.79 Å), or 0.79 % of the thickness. At 400 cycles the relative value is 0.64 %, already near the floor of 0.58 %. For one wafer at N = 100, (15) gives a scatter of S_h² of 1.06×10⁻³ nm², about 17 % of its mean; the simulated scatter is 1.09×10⁻³ nm².

Dividing (9) by N gives V/N = σ² + N S_s², so two thicknesses suffice to separate the contributions as long as (9) holds. The simulated means at 100 and 400 cycles give

S_s² ≈ (65.165/400 − 6.184/100) × 10⁻³/300 = 3.37×10⁻⁷ nm²,

1 % below the input value. This uses averages over 800 wafers; single wafers carry the scatter (15). With one separate wafer of 49 sites at each of the two thicknesses, the σ² obtained is uncertain by about half its value.

The footprint decides which law is seen. By (16), σ² is inversely proportional to a. For an optical spot of 1 mm² the same map and growth give N* = 8×10⁻⁹ cycles: counting noise is negligible from the first cycle, and any visible linear term must have another origin.

**7. What real films change**

The growth per cycle and density used here are typical of this process in rough terms. The 1 % map is an assumed value that depends on the reactor. Independent arrival is also questionable, because a self-limiting reaction fills a limited number of sites. If each of a fixed number of reactive sites is filled with probability p, independently of the others, the count is binomial and its variance is 1 − p times its mean. For an assumed p = 0.7 the noise term falls to 0.30 of its value and N* to 25 cycles. The strengths below are likewise assumed, and all results are for N = 100.

Correlation between successive cycles rescales the noise term through (11). It is multiplied by 1.845 for ρ = 0.3 and by 0.542 for ρ = −0.3. Successive cycles are also negatively correlated if sites missed in one cycle react later, but the correlation then need not have the form ρ^k. If each cycle offers the same number of new sites and every missed site stays available until it reacts, the total count differs from a fixed number only by the sites still open, and the noise term stops growing with N.

Levelling can also end the linear law. In the simplest model, a fraction κ of the excess x of a footprint over the mean height of its surroundings (many footprints, but a region tiny compared with the wafer) is removed per cycle. Then x_n = (1−κ) x_{n−1} + e_n, and noise from k cycles ago is reduced by (1−κ)^k. Adding the variances as a geometric series gives

Var(x_N) = σ² (1 − q^N)/(1 − q),  q = (1−κ)²,  (17)

which saturates instead of growing. For κ = 0.01 it is 0.435 of Nσ². If material is only exchanged between neighbouring footprints, broad undulations relax slowly, and on a large surface the variance keeps growing. At late times it grows as the logarithm of N if the exchange is proportional to the height difference, and about as √N if it is driven by differences in curvature, as in surface diffusion. The wafer-scale map is taken to be unaffected, since material would have to move over centimetres to level it; a rule that levelled towards the mean of the whole wafer would reduce the map term as well.

A nucleation delay of d_i cycles has the largest effect on the total here. The noise-free thickness is (N − d_i) g_i ≈ N g_i + b_i with b_i = −g d_i; the neglected product d_i s_i is smaller than the map term N s_i by the factor d_i/N. The fixed part of the variance becomes

N² S_s² + 2N S_sb + S_b²,  (18)

where S_sb is the sample covariance of s_i and b_i. Let the delay have mean 1 and standard deviation 0.5 cycles and be longest where growth is slowest, in exact proportion to the map. Then S_b = 0.1 × 0.5 = 0.05 nm and S_sb = S_s S_b. The linear term is 2 × 100 × 0.000583 × 0.05 = 5.83×10⁻³ nm² and the constant 2.50×10⁻³ nm². The total standard deviation, noise included, rises from 0.079 to about 0.12 nm. The sign of S_sb matters: if the delay were instead longest where growth is fastest, the linear term would be −5.83×10⁻³ nm² and the standard deviation would fall to about 0.05 nm.

The linear term in (18) comes entirely from fixed variations. A linear part in measured variances is therefore not by itself evidence of cycle-to-cycle noise. With this delay, the separation by two thicknesses in Section 6, at 100 and 400 cycles, would give a σ² about four times too large. The quadratic law for fixed variations holds when they act equally in every cycle, and a delay acts just once, at the start. The values computed by the program are in the numerical output below.

Computed results

```
growth per cycle g: 0.100 nm
map amplitude, centre to mean: 0.0010 nm
film density: 3.0 g/cm3; molar mass 101.96 g/mol
footprint: 100 nm2; sites 49; wafers 800
volume per Al unit v: 0.02822 nm3
Al units per cycle on footprint: 354.4
map std S_s: 0.000583 nm; S_s^2 3.4014e-07 nm2
noise std sigma: 0.005312 nm; sigma^2 2.8218e-05 nm2
crossover N*: 83.0 cycles
thickness at N*: 8.30 nm = 83.0 angstrom
N | formula, fixed-map run, std error | shuffled run (nm2)
   5 | 1.4959e-04 1.4995e-04 1.1e-06 | 1.4227e-04
  10 | 3.1619e-04 3.1541e-04 2.2e-06 | 2.8487e-04
  50 | 2.2612e-03 2.2518e-03 1.5e-05 | 1.4329e-03
 100 | 6.2232e-03 6.1844e-03 3.8e-05 | 2.8309e-03
 200 | 1.9249e-02 1.9147e-02 9.9e-05 | 5.6759e-03
 400 | 6.5709e-02 6.5165e-02 2.7e-04 | 1.1385e-02
N to 2N | exponent: fixed run, local formula, shuffled run
   5 | 1.073 1.079 1.002
  50 | 1.458 1.460 0.982
 100 | 1.630 1.630 1.004
 200 | 1.767 1.773 1.004
variance ratio fixed/shuffled at 400 cycles: 5.72
N | relative nonuniformity (%)
  10 | 1.778
 100 | 0.789
 400 | 0.641
floor S_s/g: 0.583 %
at N=100: map part 3.401e-03 nm2, noise part 2.822e-03 nm2
thickness std at N=100: 0.0789 nm = 0.789 angstrom
single-wafer scatter of S_h^2, N=100: formula 1.06e-03, run 1.09e-03 nm2
correlated noise: common std 0.002 nm, local std 0.001 nm, length 50 mm
  effective sigma^2: 8.800e-07 nm2; N=10
  within wafer: formula 4.281e-05, run 4.280e-05 nm2
  run to run, one site: formula 5.000e-05, run 5.023e-05 nm2
memory rho=0.98: exponent 5-10 1.952, 5000-10000 1.007
neglected effects at N=100:
  delay mean 1.0, std 0.5 cycles: linear term 5.83e-03, constant 2.50e-03 nm2
  std with delay: 0.1206 nm
  memory rho=-0.3: noise part times 0.542
  memory rho=+0.3: noise part times 1.845
  site filling 0.7: noise part times 0.300, N* 24.9 cycles
  levelling 0.01 per cycle: noise part times 0.435
N* for a 1 mm2 spot: 8.30e-09 cycles
```
